# Overlap of silicon augmentation spheres: leading estimate and first correction: test program

```python
"""Overlap of two silicon augmentation spheres.
Result under test: spheres of radius R at distance d (R < d < 2R) share
a lens whose volume, divided by that of one sphere, is
    f = (1 - x)^2 (2 + x) / 2,   x = d / (2 R),
which is about 1.3 percent for R = 1.30 angstrom, d = 2.35 angstrom.
Also sized: crystal totals, sensitivity to R, thermal motion, the share of
a fading augmentation function in the lens, and the bond charge there.
Lengths are in angstrom and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf

R = 1.30
d = 2.35


def lens_volume(radius, distance):
    return np.pi * (4*radius + distance) * (2*radius - distance)**2 / 12


def overlap_fraction(radius, distance):
    x = distance / (2*radius)
    return (1 - x)**2 * (2 + x) / 2


V_sphere = 4*np.pi*R**3/3
V_lens = lens_volume(R, d)
f = overlap_fraction(R, d)
cap_height = R - d/2
disc_radius = np.sqrt(R**2 - d**2/4)
delta = 1 - d/(2*R)
f_hand = 1.5*delta**2

# Shell integration: area of a shell around one atom inside the neighbour


def shell_area_inside(r):
    cos_edge = (r**2 + d**2 - R**2) / (2*r*d)
    return 2*np.pi*r**2*(1 - cos_edge)


V_shell = quad(shell_area_inside, d - R, R)[0]
assert abs(V_shell/V_sphere - f) < 1e-10
assert abs(f - 0.013) < 0.0005
assert abs(f_hand*(1 - delta/3) - V_shell/V_sphere) < 1e-10

# Count how many spheres cover each point of a periodic diamond cell
a = 4*d/np.sqrt(3)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = np.vstack([fcc, fcc + 0.25])
n_grid = 121
axis = (np.arange(n_grid) + 0.377) / n_grid
cover = np.zeros((n_grid,)*3, dtype=np.int8)
for atom in atoms:
    sq = []
    for c in atom:
        s = axis - c
        sq.append((a*(s - np.round(s)))**2)
    r2 = sq[0][:, None, None] + sq[1][None, :, None] + sq[2][None, None, :]
    cover += (r2 < R**2)
double_counted = np.mean(cover == 2)
covered_counted = np.mean(cover >= 1)
double_formula = 16*V_lens/a**3
covered_formula = (8*V_sphere - 16*V_lens)/a**3
# the finite grid resolves the thin lenses to about a percent
assert abs(double_counted/double_formula - 1) < 0.03
assert abs(covered_counted/covered_formula - 1) < 0.005
assert cover.max() == 2
second_neighbour = a/np.sqrt(2)
assert second_neighbour > 2*R

# Relative sensitivity of the share to the radius
x = d/(2*R)
sensitivity = 3*x*(1 + x)/((1 - x)*(2 + x))
step = 1e-4


def shell_fraction(radius):
    def area(r):
        return np.pi*r*(radius**2 - (d - r)**2)/d
    return quad(area, d - radius, radius)[0]/(4*np.pi*radius**3/3)


numeric_slope = (np.log(shell_fraction(R*(1 + step)))
                 - np.log(shell_fraction(R*(1 - step))))/(2*step)
assert abs(numeric_slope/sensitivity - 1) < 1e-4

# Thermal spread of the bond length, one-frequency oscillator
T = 300.0
stretch_quantum = 0.060
mass_si = 28.085
kT = const.k*T/const.e
hbar2_over_mu = const.hbar**2/(mass_si/2*const.atomic_mass)/const.e*1e20
sigma = np.sqrt(hbar2_over_mu/(2*stretch_quantum)
                / np.tanh(stretch_quantum/(2*kT)))
q = np.linspace(-0.6, 0.6, 601)
dq = q[1] - q[0]
spring = stretch_quantum**2/hbar2_over_mu
hop = hbar2_over_mu/(2*dq**2)
H = (np.diag(2*hop + spring*q**2/2)
     - hop*np.eye(len(q), k=1) - hop*np.eye(len(q), k=-1))
levels, states = np.linalg.eigh(H)
weights = np.exp(-(levels - levels[0])/kT)
weights /= weights.sum()
sigma_grid = np.sqrt(np.sum(weights*((q**2) @ states**2)))
assert abs(sigma_grid/sigma - 1) < 2e-3

V_thermal = V_lens + np.pi*d*sigma**2/4


def weighted_lens(s):
    gauss = np.exp(-s**2/(2*sigma**2))/(sigma*np.sqrt(2*np.pi))
    return gauss*lens_volume(R, d + s)


# spheres that have separated contribute nothing, hence the upper limit
V_average = quad(weighted_lens, -8*sigma, 2*R - d, epsabs=1e-12)[0]
assert abs(V_average/V_thermal - 1) < 1e-3
f_short = overlap_fraction(R, d - sigma)
f_long = overlap_fraction(R, d + sigma)
assert (f_short - f_long)/2 > 5*(V_thermal - V_lens)/V_sphere


# Quadrature points filling the lens; origin at the bond centre
def lens_points(n, n_phi):
    t, w = np.polynomial.legendre.leggauss(n)
    t, w = (t + 1)/2, w/2
    phi = 2*np.pi*(np.arange(n_phi) + 0.5)/n_phi
    points, volumes = [], []
    for sign in (-1, 1):
        for tz, wz in zip(t, w):
            z = cap_height*tz
            u_max = R**2 - (d/2 + z)**2
            for tu, wu in zip(t, w):
                rho = np.sqrt(u_max*tu)
                dv = 0.5*cap_height*wz*u_max*wu*2*np.pi/n_phi
                for p in phi:
                    points.append((rho*np.cos(p), rho*np.sin(p), sign*z))
                    volumes.append(dv)
    return np.array(points), np.array(volumes)


pts, vol = lens_points(6, 12)
assert abs(vol.sum()/V_lens - 1) < 1e-10


# Share of a smoothly fading augmentation function in one lens
def fade(r):
    return (1 - (r/R)**2)**2


fade_total = quad(lambda r: 4*np.pi*r**2*fade(r), 0, R)[0]
fade_share = quad(lambda r: shell_area_inside(r)*fade(r),
                  d - R, R)[0]/fade_total
r_atom = np.linalg.norm(pts - np.array([0, 0, -d/2]), axis=1)
fade_share_points = np.sum(vol*fade(r_atom))/fade_total
assert abs(fade_share_points/fade_share - 1) < 1e-7
assert fade_share < f/3

# Electrons in the lens, from the Hartree-Fock density of disilane
bond_SiH = 1.48
geometry = []
for sign, twist in ((1, 0.0), (-1, np.pi/3)):
    geometry.append(("Si", (0.0, 0.0, sign*d/2)))
    for k in range(3):
        angle = twist + 2*np.pi*k/3
        side = bond_SiH*np.sqrt(8)/3
        geometry.append(("H", (side*np.cos(angle), side*np.sin(angle),
                               sign*(d/2 + bond_SiH/3))))
mol = gto.M(atom=geometry, basis="def2-svp", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.chkfile = None
mf.kernel()
assert mf.converged
dm = mf.make_rdm1()
bohr = const.physical_constants["Bohr radius"][0]*1e10


def density(points):
    ao = mol.eval_gto("GTOval_sph", np.asarray(points)/bohr)
    return np.einsum("pi,ij,pj->p", ao, dm, ao)/bohr**3


electrons_lens = np.sum(vol*density(pts))
pts_fine, vol_fine = lens_points(9, 18)
electrons_fine = np.sum(vol_fine*density(pts_fine))
assert abs(electrons_fine/electrons_lens - 1) < 1e-4
density_centre = density(np.zeros((1, 3)))[0]
mean_valence = 8*4/a**3
electrons_uniform = mean_valence*V_lens
assert electrons_lens > 1.5*electrons_uniform

print(f"Sphere radius R: {R:.2f} angstrom")
print(f"Bond length d: {d:.2f} angstrom")
print(f"Ratio x = d/(2R): {x:.5f}")
print(f"Gap delta = 1 - x: {delta:.5f}")
print(f"Cap height: {cap_height:.3f} angstrom")
print(f"Lens disc radius: {disc_radius:.3f} angstrom")
print(f"Lens volume: {V_lens:.4f} angstrom^3")
print(f"Sphere volume: {V_sphere:.4f} angstrom^3")
print(f"Overlap share f: {100*f:.3f} percent of one sphere")
print(f"Share from shell integration: {100*V_shell/V_sphere:.3f} percent")
print(f"Hand estimate 3 delta^2/2: {100*f_hand:.3f} percent")
print(f"Hand estimate is too high by: {100*(f_hand/f - 1):.1f} percent of f")
print(f"Linear overlap (2R-d)/d: {100*(2*R-d)/d:.1f} percent")
print(f"Cubic lattice constant a: {a:.3f} angstrom")
print(f"Second-neighbour distance: {second_neighbour:.3f} angstrom")
print(f"Sphere share in four lenses, 4f: {100*4*f:.2f} percent")
print(f"Crystal covered twice, formula: {100*double_formula:.3f} percent")
print(f"Crystal covered twice, grid: {100*double_counted:.3f} percent")
print(f"Crystal covered, formula: {100*covered_formula:.2f} percent")
print(f"Crystal covered, grid: {100*covered_counted:.2f} percent")
print(f"Largest number of spheres at a grid point: {cover.max()}")
print(f"Sensitivity d ln f/d ln R: {sensitivity:.2f}")
for radius in (1.25, 1.35):
    print(f"f for R = {radius:.2f} angstrom: "
          f"{100*overlap_fraction(radius, d):.2f} percent")
print(f"Temperature: {T:.0f} K")
print(f"Bond-stretch quantum (rough): {1000*stretch_quantum:.0f} meV")
print(f"Silicon atomic mass: {mass_si:.3f} u")
print(f"Thermal bond spread sigma: {sigma:.4f} angstrom")
print(f"Sigma from grid diagonalization: {sigma_grid:.4f} angstrom")
print(f"Thermal mean of f: {100*V_thermal/V_sphere:.3f} percent")
print(f"f at d - sigma: {100*f_short:.2f} percent")
print(f"f at d + sigma: {100*f_long:.2f} percent")
print(f"Fading function, share in one lens: {100*fade_share:.4f} percent")
print(f"Ratio of f to that share: {f/fade_share:.1f}")
print(f"Si-H length in disilane (chosen): {bond_SiH:.2f} angstrom")
print(f"Disilane density at bond centre: {density_centre:.3f} e/angstrom^3")
print(f"Crystal mean valence density: {mean_valence:.3f} e/angstrom^3")
print(f"Electrons in lens, disilane HF: {electrons_lens:.4f}")
print(f"Electrons in lens, uniform density: {electrons_uniform:.4f}")
print(f"Ratio of the two: {electrons_lens/electrons_uniform:.2f}")
print("all assertions hold")
```

Output:

```
Sphere radius R: 1.30 angstrom
Bond length d: 2.35 angstrom
Ratio x = d/(2R): 0.90385
Gap delta = 1 - x: 0.09615
Cap height: 0.125 angstrom
Lens disc radius: 0.556 angstrom
Lens volume: 0.1235 angstrom^3
Sphere volume: 9.2028 angstrom^3
Overlap share f: 1.342 percent of one sphere
Share from shell integration: 1.342 percent
Hand estimate 3 delta^2/2: 1.387 percent
Hand estimate is too high by: 3.3 percent of f
Linear overlap (2R-d)/d: 10.6 percent
Cubic lattice constant a: 5.427 angstrom
Second-neighbour distance: 3.838 angstrom
Sphere share in four lenses, 4f: 5.37 percent
Crystal covered twice, formula: 1.237 percent
Crystal covered twice, grid: 1.233 percent
Crystal covered, formula: 44.82 percent
Crystal covered, grid: 44.82 percent
Largest number of spheres at a grid point: 2
Sensitivity d ln f/d ln R: 18.49
f for R = 1.25 angstrom: 0.53 percent
f for R = 1.35 angstrom: 2.41 percent
Temperature: 300 K
Bond-stretch quantum (rough): 60 meV
Silicon atomic mass: 28.085 u
Thermal bond spread sigma: 0.0550 angstrom
Sigma from grid diagonalization: 0.0550 angstrom
Thermal mean of f: 1.403 percent
f at d - sigma: 1.98 percent
f at d + sigma: 0.82 percent
Fading function, share in one lens: 0.1251 percent
Ratio of f to that share: 10.7
Si-H length in disilane (chosen): 1.48 angstrom
Disilane density at bond centre: 0.684 e/angstrom^3
Crystal mean valence density: 0.200 e/angstrom^3
Electrons in lens, disilane HF: 0.0705
Electrons in lens, uniform density: 0.0247
Ratio of the two: 2.85
all assertions hold
```
